Image-Charge Energy Gain from Staircase Over-Barrier Neutralization

**1. The physical situation**

A slow, highly charged ion approaches a clean metal surface. The charge it induces there attracts it, so it speeds up even if it was almost at rest far away. The attraction cannot grow without limit, because the ion also pulls electrons out of the metal, and each captured electron weakens the force. The energy with which the ion finally strikes the surface depends on where these captures happen. We seek this energy gain for large initial charge q.

Hartree atomic units are used in the derivation: ħ = m = e = 4πε₀ = 1. The metal fills z < 0 and responds as a perfect static conductor. R is the distance of the ion from the image plane z = 0, Q is its current charge, and W is the work function, so an electron at the Fermi level has energy −W relative to the vacuum.

**2. Forces and energies near the metal**

The field outside the metal is that of the ion plus an image charge −Q at z = −R. The two are 2R apart, so the ion is pulled towards the metal with the force

F_ion = Q²/(2R)² = Q²/(4R²). (1)

Now place an electron on the axis at height z, with 0 < z < R. Its energy has three parts.

The ion attracts it with energy −Q/(R−z).

The ion's image, of charge −Q at distance R+z, repels it with energy +Q/(R+z). This term enters once: the electron in the field of the ion's image and the ion in the field of the electron's image contribute equally, each with the factor ½ that belongs to induced charge.

The electron's own image attracts it with the force 1/(4z²). Bringing the electron in from infinity gives the energy −∫_z^∞ dz′/(4z′²) = −1/(4z).

Together,

V(z) = −Q/(R−z) + Q/(R+z) − 1/(4z). (2)

**3. The barrier and the capture distance**

With s = z/R, the first two terms of (2) combine to −(Q/R)·2s/(1−s²). Hence

−R V = f(s), f(s) = 2Qs/(1−s²) + 1/(4s). (3)

The top of the barrier is the maximum of V, thus the minimum of f. Both terms of f are convex for 0 < s < 1, so there is one minimum, where

f′(s) = 2Q(1+s²)/(1−s²)² − 1/(4s²) = 0. (4)

Multiplying by 4s²(1−s²)² and writing u = s² gives 8Qu(1+u) = (1−u)², or

(8Q−1)u² + (8Q+2)u − 1 = 0. (5)

The positive root is

u = [−(4Q+1) + √((4Q+1)² + 8Q − 1)]/(8Q−1).

The radicand equals 16Q² + 16Q. Multiplying numerator and denominator by √(16Q²+16Q) + 4Q + 1 turns the numerator into 16Q² + 16Q − (4Q+1)² = 8Q − 1, which cancels:

u = s² = 1/[4√(Q(Q+1)) + 4Q + 1]. (6)

Sideways, at distance ρ from the axis, the curvature of the potential at ρ = 0 is Q/(R−z)³ − Q/(R+z)³ > 0. The barrier top is therefore a saddle: a maximum along z and a minimum across it. Electrons leave through this opening first.

Let g(Q) be the minimum value of f. The barrier top lies at −g(Q)/R. In the classical over-barrier model, an electron at the Fermi level crosses as soon as the top has sunk to −W, so charge Q captures at

R_Q = g(Q)/W. (7)

For large Q the saddle lies close to the surface, s ≪ 1, and f expands as

f(s) = 2Qs + 1/(4s) + 2Qs³ + … (8)

The first two terms are smallest at s₀ = 1/√(8Q). Each then equals √(Q/2), and their sum is √(2Q). The third term, evaluated at s₀, is 2Q/(8Q)^(3/2) = 1/(8√(2Q)), which is 1/(16Q) of the leading value. The shift of the minimum away from s₀ and the s⁵ term enter at relative order Q⁻². Thus

g(Q) = √(2Q) [1 + 1/(16Q) + O(Q⁻²)], R_Q ≈ √(2Q)/W. (9)

This threshold has a simple meaning. Near the surface, (2) reduces to −Fz − 1/(4z) with the field F = 2Q/R². Its maximum lies at z = 1/(2√F) and has the value −√F. Capture starts when √F = W: the ion's field has then lowered the surface barrier by the whole work function. At each threshold the field is W² and the saddle height is 1/(2W), both independent of Q to leading order.

**4. Energy gained along the staircase**

Three further assumptions define the staircase. One electron is captured at once at each threshold; each captured electron lowers the ion's charge by one unit; and an empty ionic level of suitable energy is available. Since g grows with Q, the thresholds are passed in the order R_q > R_(q−1) > … > R_1, and the ion has charge Q for R_Q < R < R_(Q+1). For Q = q the outer limit is infinity, so we set 1/R_(q+1) = 0.

The kinetic energy gained is the work of force (1) along the path:

ΔE = Σ_{Q=1}^{q} ∫_{R_Q}^{R_(Q+1)} Q²/(4R²) dR = Σ_{Q=1}^{q} (Q²/4)(1/R_Q − 1/R_(Q+1)). (10)

No speed appears, because the force depends on position alone. To simplify (10), collect the terms that contain the same 1/R_Q. One comes from charge Q with weight Q²/4, the other from charge Q−1 with weight −(Q−1)²/4. Therefore

ΔE = Σ_{Q=1}^{q} (2Q−1)/(4R_Q). (11)

Equation (11) also shows where the energy comes from. At a capture, the image energy of the ion jumps from −Q²/(4R) to −(Q−1)²/(4R), a rise of (2Q−1)/(4R). An instantaneous capture gives the ion no kick, so its kinetic energy does not change at that moment. The electron supplies the rise: it leaves the Fermi level for an ionic state whose binding energy, without image shifts, exceeds W by (2Q−1)/(4R_Q). The sum of these amounts is the total gain.

Relation (11) was compared with Newtonian motion for q = 6, W = 0.16 and an ion mass of 2×10⁵, the barrier being examined at every step. Initial kinetic energies of 1 and 50 hartree gave gains of 0.50120 and 0.50115 hartree, against 0.50091 hartree from (11). The excess of 0.06 % comes from the finite step: with each capture located exactly at its threshold, both initial energies give 0.50091 hartree.

**5. The limit of large q**

Insert (7) and (9) into (11). The factors needed are

(2Q−1)/√(2Q) = √2 [√Q − ½Q^(−1/2)],

1/[1 + 1/(16Q) + …] = 1 − 1/(16Q) + O(Q⁻²).

In their product the coefficient of Q^(−1/2) inside the bracket is −½ − 1/16 = −9/16, so

ΔE = (√2 W/4) Σ_{Q=1}^{q} [√Q − (9/16)Q^(−1/2) + O(Q^(−3/2))]. (12)

The Euler–Maclaurin formula replaces a sum by an integral plus half the end value and smaller terms:

Σ√Q = (2/3)q^(3/2) + ½√q + O(1), ΣQ^(−1/2) = 2√q + O(1). (13)

The remaining terms of (12) form a convergent sum and add a constant. The coefficient of √q is ½ − 9/8 = −5/8, hence

ΔE = (√2 W/4) [(2/3)q^(3/2) − (5/8)√q + O(1)]. (14)

Since (√2/4)(2/3) = √2/6 = 1/(3√2), and (5/8)/(2/3) = 15/16,

ΔE = W q^(3/2)/(3√2) · [1 − 15/(16q) + O(q^(−3/2))]. (15)

The expression W q^(3/2)/(3√2) is thus the leading term of the staircase model for large q at fixed W. At finite q it is an approximation, and it overestimates the sum in all the cases computed here. The ratio of the full sum (11) to the leading term is 0.935 at q = 10, 0.975 at q = 30, 0.992 at q = 100 and 0.999 at q = 1000. At q = 10⁶, q times the missing fraction is 0.9364, close to 15/16 = 0.9375.

**6. Continuous charge, and the share of the first stage**

The leading term can be found in a second way, which shows how the gain is distributed. For large q, replace the steps by the smooth charge that follows from inverting (9): Q(R) = W²R²/2 for R < R_q, and Q = q outside. Before the first capture the ion gains

ΔE_before = q²/(4R_q) = W q^(3/2)/(4√2). (16)

After it, the gain is

ΔE_after = ∫_0^{R_q} (W²R²/2)²/(4R²) dR = (W⁴/16) ∫_0^{R_q} R² dR = W⁴R_q³/48. (17)

With R_q³ = (2q)^(3/2)/W³ = 2√2 q^(3/2)/W³, this becomes W q^(3/2)/(12√2). The sum of (16) and (17) has the coefficient (1/4 + 1/12)/√2 = 1/(3√2), as before.

Three quarters of the gain is therefore collected at full charge, before any electron has been captured. This part does not depend on how well captured electrons screen the ion. It is also the whole gain in the opposite limiting case, in which the ion becomes neutral at once at R_q. If the first capture happens at R_q, complete sudden neutralization gives W q^(3/2)/(4√2), the staircase gives 4/3 of that to leading order (1.30 times the sudden value at q = 30), and incomplete screening or re-emission afterwards can only add to the sudden value, as long as the ion's force remains attractive.

**7. An ion of charge 30 above aluminium**

Take q = 30 and W = 4.3 eV = 0.158 hartree, a rough value for clean aluminium. The ion has mass 130 u and falls normally on the surface with an initial kinetic energy of 300 eV.

From (9), R_30 ≈ √60/0.158 = 49.0 bohr = 2.59 nm; the full expression (7) gives 2.60 nm. Later thresholds lie at 2.12 nm for Q = 20, 1.51 nm for Q = 10 and 0.50 nm for Q = 1. The first electron crosses a saddle only 0.17 nm above the image plane, where the surface field W² is 12.8 V/nm.

The leading formula gives

ΔE ≈ 4.3 eV × 30^(3/2)/(3√2) = 4.3 eV × 164.3/4.243 = 166.5 eV. (18)

The correction factor in (15) is 1 − 15/480 = 0.969 and lowers this to 161.3 eV. The full staircase sum is 162.3 eV (26.0 aJ). Relative to that sum, the leading formula is 2.6 % too high and the corrected one 0.6 % too low. The gain before the first capture is 124.6 eV, or 77 % of the total, already near the limiting 75 %.

Within the staircase model, 162 eV is also the lowest energy at which such an ion can hit the surface, since an ion released at rest far away still gains this amount.

**8. Delay and tunnelling**

The staircase lets an electron cross at the instant the barrier top reaches −W. At that instant, however, the classical opening has zero width, and the classical current starts from zero. Capture is then delayed and the gain rises. Tunnelling acts the other way, since it lets electrons through before the threshold.

Both effects can be estimated from the current drawn from a free-electron metal at zero temperature. Let ε be the amount by which an electron's energy of motion along z lies below the Fermi level. The occupied states have transverse momenta up to k² = 2ε. With two spin states, the current density is

J = [2/(2π)³] ∫ π(2ε) D dε = (1/2π²) ∫ ε D(ε,F) dε, (19)

where D is the transmission through the barrier −Fz − 1/(4z). The capture rate is J integrated over the surface with the local field F(ρ) = 2QR/(R²+ρ²)^(3/2), counting every transmitted electron as captured. This is a strong assumption. On classical one-electron trajectories through the potential of section 2, started just above the saddle with the moving ion of the example at 2.26 or 2.5 nm, 73 to 93 % of the transmitted electrons are back at the surface within 200 atomic units of time, and they return above the Fermi level, where empty states can take them. The gains below size the timing of transmission only; this return flow is not in them. The charge is lowered at the moment of transmission, although the flight from the saddle to the ion (in the example about 50 atomic units of time for an electron 0.5 eV above the barrier top, 70 for one 0.01 eV above it) is comparable to the time between the first two thresholds (about 70). These rates govern the probabilities of the charge states along the approach. For D we take either a classical step, one above the barrier and zero below, or the semiclassical form 1/(1+e^G), with G twice the tunnelling action below the barrier top, continued to negative values above it. The band depth is set to a rough 11.7 eV.

With the classical step, the median first capture moves inward from 2.60 to 2.26 nm and the mean gain rises to 209 eV, 29 % above the staircase. With tunnelling included, the median first capture moves outward to 3.02 nm and the mean gain is 167 eV, 3 % above the staircase. For this ion and this speed the two effects largely cancel in the total, though each is large by itself. The remainder depends on the form of D. Solving the Schrödinger equation for the same barrier, cut off at the band bottom, gives 170 eV (+5 %); with the electron's image term saturated near the surface as −(1−e^(−λz))/(4z), λ = 1 per bohr being a rough value, it gives 176 eV (+9 %), which is 5 % above the 168 eV of a staircase built on the same saturated image. For the semiclassical D, halving or doubling the capture rate moves the result from +3 % to +12 % or −4 %. The uniform-field barrier is itself an approximation: its thresholds are √(2Q)/W, and its own staircase is 163.1 eV instead of 162.3 eV. With the semiclassical D taken through the full potential of section 2, along lines normal to the surface and with a parabolic continuation above the top, the mean gain is 164 eV (+1 %) and the median first capture lies at 3.06 nm; the classical step then gives 208 eV.

The cancellation hides a redistribution. Equation (11) holds for any sequence of capture distances, with the actual distances in place of R_Q. With tunnelling the first capture typically lies outside its threshold, which lowers its term, yet the total is slightly higher. Some later captures must therefore lie inside their thresholds. The closeness of 167 eV to the leading formula (18) does not follow from the derivation. With the same rates the mean gain is within 4 % of the leading formula for q = 10 at initial energies of 100 and 300 eV, for q = 30 at 300 eV, and for q = 50 at 300 and 500 eV, but it changes with speed. A slower ion spends more time at each distance, captures further out and gains less, so the independence of speed found in (10) is lost once capture takes time. With tunnelling the mean gain is 157 eV for an ion released at rest, below the staircase value, and 189 eV for an initial energy of 3 keV; with the full potential of section 2 as the barrier, both values are 2 to 3 eV lower.

**9. Conditions of validity**

Full screening is a doubtful assumption. By the energy balance of section 4, the first electron enters a level n that satisfies

q²/(2n²) = W + (2q−1)/(4R_q). (20)

For the example n ≈ 31, and the orbit radius n²/q is 1.7 nm, against an ion–surface distance of 2.6 nm; orbits of low angular momentum reach out to 2n²/q, about 3.4 nm, beyond the image plane. Larger q does not help. From (20), n²/q = q/[2W + (2q−1)/(2R_q)]; since q/R_q grows as √q, the second term in the denominator wins and the radius tends to R_q itself. The limit of large q is thus a limit of the model's formula, and does not make the model exact. The size of the orbit alone does not fix the sign of the error: a spherical electron cloud lying wholly outside the metal acts on the surface like a point charge at the ion, whatever its radius. Orbits fed through the saddle are stretched towards the metal instead. On the trajectories of section 8, while the electron is more than 0.5 nm above the image plane, it lowers the image force on ion plus electron by 1.2 to 1.3 times, and the field at the surface below the ion by about 2.5 times, what a unit charge at the ion would; once it has returned to the metal it screens nothing. Neither effect is included in the 167 eV.

An available level is easier to justify at high charge. The level spacing near n = 31 is 0.8 eV, while the ion's image field, treated as uniform, spreads each level over roughly 8 eV (11 eV with the full potential of the ion's image, in first order within n = 31), so neighbouring groups overlap. Both figures give an order of magnitude only, since the hydrogenic state at the top of the spread has more than half its weight beyond the image plane. In the uniform-field estimate with hydrogenic levels the spread, 3n(n−1)/(4R_Q²), falls below the spacing between Q = 6 and Q = 5; with the pull of the electron's own image included, the two are about equal at Q = 6. At the lowest charges the levels are sparse and the assumption is doubtful, and although the stages with Q ≤ 3 supply only 0.7 % of the staircase gain, this share does not bound the error. An ion that keeps charge 3 down to 0.50 nm gains 1.3 % more, and down to 0.26 nm about 5 % more.

The static image is adequate for the ion. With a rough surface plasmon energy of 10 eV, ħω_s, the ratio v/(ω_s R_1) is 0.003 for the 300 eV ion, so the metal responds much faster than the ion moves. For the electron it is less secure: at the saddle, 0.17 nm from the image plane, the barrier frequency √|V″| is about a third of ω_s, and the term −1/(4z) saturates near a real surface. Replacing it by −(1−e^(−λz))/(4z) with a rough λ of 1 to 1.25 per bohr raises the staircase gain by 1 to 3 %. The image plane is not fixed at such fields either: in a self-consistent jellium slab (LDA, r_s = 2.07) the centroid of the induced charge moves outward by 0.3 to 0.4 bohr, about 0.02 nm, as the field rises from 0.1 W² to 0.75 W²; this is not included. Temperature matters little as well: kT/W is 0.006 at 300 K, and a Fermi distribution at 300 K in (19) shifts the mean gains of 209 and 167 eV by about 0.1 eV.

The example corresponds to a strongly decelerated beam of highly charged ions on a clean metal. For a singly charged ion with an energy in the keV range at normal incidence the gain is negligible: (11) gives 1/(4R_1), about 0.7 eV at R_1 = 0.50 nm. The image force acts on the motion normal to the surface, so the gain matters when the energy of that motion is comparable to it or smaller: some hundreds of eV or less for q = 30. At grazing incidence this includes fast beams: at 1°, a 100 keV ion of charge 30 has 30 eV of normal energy, which the staircase gain raises to 193 eV. The model is less secure for such a beam: v/(ω_s R_1) is 0.05, and the kinematic shift v·k_F of the Fermi electrons seen from the ion is 4.4 eV, comparable to W; neither effect is included. At normal incidence the nominal 300 eV ion of section 7 arrives with about 460 eV in the staircase model. Dropping instantaneous capture moves the gain by +29 % with delay alone and by +1 to +5 % with delay and tunnelling together, depending on the transmission and barrier used, at the stated initial energy; with the saturated image term as well, the total shift is +9 %. These shifts count every transmitted electron as kept, although most return on classical orbits (section 8). The effect on the gain of that return, and of screening by more or less than one unit per electron, is not sized here and may exceed them.

Computed results

```
initial charge q: 30
work function (rough, aluminium): 4.3 eV = 0.1580 hartree
ion mass: 130 u; initial kinetic energy: 300 eV
band depth (rough): 11.7 eV
surface plasmon energy (rough): 10 eV
capture distance at Q=30: 2.599 nm
capture distance at Q=20: 2.125 nm
capture distance at Q=10: 1.507 nm
capture distance at Q=5: 1.072 nm
capture distance at Q=1: 0.500 nm
leading sqrt(2q)/W at q=30: 2.594 nm
saddle height at first capture: 0.167 nm
surface field W^2 at threshold: 12.84 V/nm
staircase energy gain: 162.34 eV
leading formula: 166.54 eV
formula with 15/(16q) term: 161.33 eV
gain before first capture: 124.65 eV
share before first capture: 0.7678
share gained at Q<=3: 0.0066
staircase/leading at q=10: 0.93548
staircase/leading at q=30: 0.97477
staircase/leading at q=100: 0.99165
staircase/leading at q=1000: 0.99910
q*(1-ratio) at q=10^6: 0.93642 (15/16=0.93750)
share before first capture at q=10^6: 0.750001
Newton test q=6, W=0.16: slow 0.50120, fast 0.50115, sum 0.50091 hartree
gain with delay, no tunnelling: 209.0 eV (+28.7 %)
gain with delay and tunnelling: 166.9 eV (+2.8 %)
median first capture, delay only: 2.26 nm
median first capture, tunnelling: 3.02 nm
first capture level n: 31.3
first capture orbit radius n^2/q: 1.73 nm
level spacing there: 0.80 eV
Stark span in ion's image field: 8.31 eV
dynamic-image parameter v/(omega_s R_1): 0.00345
kT/W at 300 K: 0.0060
```
